\section*{Does the telegraph equation repair diffusion at short times?}

\section*{Question}

The diffusion equation puts some carriers arbitrarily far away at any time $t>0$, which cannot be right for carriers of finite speed. The usual cure is the telegraph equation,
\[
\tau\,\partial_t^2 n+\partial_t n=D\,\partial_x^2 n ,
\]
which has a finite signal speed and turns into diffusion when $t\gg\tau$. It also gives ballistic spreading, $\langle x^2\rangle\propto t^2$, when $t\ll\tau$. So I have been treating it as correct at all times.

My case is a thin packet of spin-polarised electrons in degenerate n-type GaAs at 20~K. All the electrons that matter move at the Fermi speed $v$. I want to know when the first of them reach a plane 50~nm away, and how many have passed it shortly afterwards. Can I read this off the telegraph equation?

\section*{Answer}

No. In three dimensions the telegraph equation obtained from the kinetic equation has its front at $vt/\sqrt3$, while the fastest carriers are at $vt$. It does give the correct mean-square displacement for an isotropic start, which makes it look more complete than it is. To see what is repaired and what is not, start one level higher.

\subsection*{The kinetic equation and its front}

Let $\mu$ be the cosine of the angle between a carrier's velocity and the $x$ axis, and write $\langle g\rangle=\frac12\int_{-1}^{1}g\,d\mu$ for the average over directions. Everything is uniform in $y$ and $z$, the medium is unbounded, and there is no field. Scattering is elastic and isotropic at rate $1/\tau$. The distribution $f(x,\mu,t)$, with density $n=\langle f\rangle$, obeys
\begin{equation}
\partial_t f+v\mu\,\partial_x f=\frac{n-f}{\tau},\qquad f(x,\mu,0)=\delta(x).
\label{kin}
\end{equation}
The initial condition is a unit packet on the plane $x=0$ with isotropic directions.

Carriers that have not yet scattered form a fraction $e^{-t/\tau}$ and sit at $x=v\mu t$. Their density is
\begin{equation}
n_0=\frac{e^{-t/\tau}}{2}\int_{-1}^{1}\delta(x-v\mu t)\,d\mu=\frac{e^{-t/\tau}}{2vt},\qquad |x|<vt ,
\label{unsc}
\end{equation}
because the delta function contributes $1/(vt)$ when its root $\mu=x/(vt)$ lies in the range. This is a plateau ending in a step at $|x|=vt$. Scattered carriers follow broken paths of total length $vt$, so they cannot be farther out. The true front therefore moves at $v$.

\subsection*{Where the factor $1/\sqrt3$ enters}

Define the current $J=v\langle\mu f\rangle$. Averaging \eqref{kin} over directions removes the scattering term, since $\langle n-f\rangle=0$. Averaging after multiplication by $v\mu$ leaves $-J/\tau$ on the right, since $\langle\mu n\rangle=0$. Thus
\begin{align}
\partial_t n+\partial_x J&=0,\label{cont}\\
\partial_t J+v^2\partial_x\langle\mu^2 f\rangle&=-J/\tau .\label{cur}
\end{align}
Both equations are exact, but they contain three unknowns. The P1 approximation assumes that $f$ is at most linear in $\mu$, namely $f=n+3\mu J/v$. Then $\langle\mu^2f\rangle=n/3$, because $\langle\mu^2\rangle=1/3$ and $\langle\mu^3\rangle=0$. With $c=v/\sqrt3$,
\begin{equation}
\partial_t J+c^2\partial_x n=-J/\tau .
\label{p1}
\end{equation}
Differentiate \eqref{p1} with respect to $x$ and use $\partial_xJ=-\partial_tn$ twice:
\[
-\partial_t^2n+c^2\partial_x^2n=\frac{1}{\tau}\partial_tn
\quad\Longrightarrow\quad
\tau\,\partial_t^2n+\partial_tn=D\,\partial_x^2n,\qquad D=c^2\tau=\frac{v^2\tau}{3}.
\]

The meaning of $c$ appears on forming $a_\pm=n\pm J/c$. Add $\pm1/c$ times \eqref{p1} to \eqref{cont}, and use $J/c=(a_+-a_-)/2$:
\begin{equation}
(\partial_t\pm c\,\partial_x)\,a_\pm=\mp\frac{J}{c\tau}=\frac{a_\mp-a_\pm}{2\tau}.
\label{two}
\end{equation}
These are the equations of fictitious carriers that have just two velocities, $+c$ and $-c$, and reverse at rate $1/(2\tau)$. Nothing gets beyond $|x|=ct$. The closure has replaced a continuous range of $v\mu$ by two values at its root-mean-square, $v\langle\mu^2\rangle^{1/2}=v/\sqrt3$.

The shape of the front is wrong too. Initially $J=0$, so $a_+=a_-=\delta(x)$. Since $n=(a_++a_-)/2$, each stream carries weight $1/2$, and its part that has never reversed decays as $e^{-t/2\tau}$. The telegraph density therefore has a spike of weight $\frac12e^{-t/2\tau}$ at each of $x=\pm ct$, where the kinetic density has no spike.

In one dimension the belief is true. If real carriers have velocities $\pm v$ and each collision picks either direction with equal probability, half of the collisions reverse the motion. The reversal rate is $1/(2\tau)$, and \eqref{two} holds with $c=v$ and no approximation.

\subsection*{What the telegraph equation gets right}

Multiply \eqref{cont} by $x^2$ and integrate by parts, then do the same with \eqref{cur} and $x$. The boundary terms vanish because the packet has finite extent:
\[
\frac{d}{dt}\langle x^2\rangle=2K,\qquad K=\int xJ\,dx,\qquad
\frac{dK}{dt}=v^2\int\langle\mu^2f\rangle\,dx-\frac{K}{\tau}.
\]
Now integrate \eqref{kin} over $x$. The quantity $F(\mu,t)=\int f\,dx$ obeys $\partial_tF=(\langle F\rangle-F)/\tau$ and starts at $F=1$, so it stays at $1$. The integral in $dK/dt$ is then $1/3$, just as in P1. With $K(0)=0$ this gives $K=D(1-e^{-t/\tau})$, and a second integration yields
\begin{equation}
\langle x^2\rangle=2D\left[t-\tau\left(1-e^{-t/\tau}\right)\right]
\label{msd}
\end{equation}
for both theories. For $t\ll\tau$ the bracket is $t^2/(2\tau)$ and $\langle x^2\rangle=v^2t^2/3$. For $t\gg\tau$, $\langle x^2\rangle\simeq2D(t-\tau)$.

The agreement requires the average of $\mu^2$ over the carriers to start at $1/3$, as it does for an isotropic launch. If all carriers are launched along $+x$, then $\int\langle\mu^2f\rangle dx=1$ at $t=0$, and the true early result is $v^2t^2$. The P1 closure still inserts $1/3$ and gives $v^2t^2/3$, even when the correct initial current is supplied.

\subsection*{What it gets wrong: the tails}

The fourth moment responds more strongly to distant carriers. In this subsection time is in units of $\tau$ and length in units of $\ell=v\tau$. Take the Fourier transform in $x$ (factor $e^{-ikx}$) and the Laplace transform in time (variable $s$), and set $p=s+1$. Equation \eqref{kin} becomes $(p+ik\mu)\hat f=1+\hat n$. Dividing and averaging over $\mu$,
\[
\hat n=\Lambda(1+\hat n),\qquad
\Lambda=\left\langle\frac{1}{p+ik\mu}\right\rangle
=\frac1p-\frac{k^2}{3p^3}+\frac{k^4}{5p^5}-\dots
\]
so that $\hat n=1/(1-\Lambda)-1$. Because $1-1/p=s/p$,
\[
\frac1{1-\Lambda}=\frac ps\,\frac1{1+A},\qquad
A=\frac{k^2}{3p^2s}-\frac{k^4}{5p^4s}+\dots
\]
Expanding $1/(1+A)=1-A+A^2-\dots$, the coefficient of $k^4$ in $\hat n$ is
\[
\frac1{5p^3s^2}+\frac1{9p^3s^3}.
\]
For the telegraph equation, \eqref{cont} and \eqref{p1} become $s\hat n-1+ik\hat J=0$ and $p\hat J+ik\hat n/3=0$. Hence
\[
\hat n_{\rm tel}=\frac{1}{s+k^2/(3p)},
\]
whose $k^4$ coefficient is
\[
\frac1{9p^2s^3}=\frac{s+1}{9p^3s^3}=\frac1{9p^3s^2}+\frac1{9p^3s^3}.
\]
The difference of the two coefficients is $\left(\frac15-\frac19\right)/(p^3s^2)=\frac4{45}/(p^3s^2)$. Since $\langle e^{-ikx}\rangle$ contains $k^4\langle x^4\rangle/24$, multiply by 24. The inverse transform follows from
\[
\frac1{s^2p^3}=\frac1{s^2}-\frac3s+\frac3p+\frac2{p^2}+\frac1{p^3},
\]
and, with $T=t/\tau$ and the units restored,
\begin{equation}
\langle x^4\rangle_{\rm kin}-\langle x^4\rangle_{\rm tel}
=\frac{32}{15}\,\ell^4\left[T-3+e^{-T}\left(\frac{T^2}{2}+2T+3\right)\right].
\label{four}
\end{equation}

At early times (large $s$) the telegraph coefficient is $1/(9s^5)$, so $\langle x^4\rangle_{\rm tel}=v^4t^4/9$. The kinetic value is $v^4t^4\langle\mu^4\rangle=v^4t^4/5$. Their ratio is $5/9$. At late times the telegraph moment grows as $\frac43\ell^4T^2$ and the excess \eqref{four} as $\frac{32}{15}\ell^4T$, so the relative deficit falls as $1.6/T$. The computed telegraph-to-kinetic ratio is 0.604 at $t=\tau$, 0.855 at $10\tau$ and 0.984 at $100\tau$. Plain diffusion, $\langle x^4\rangle=\frac43\ell^4T^2$, is too large by a factor of 10.6 at $t=\tau$, by 30\% at $10\tau$ and by 2.4\% at $100\tau$. The telegraph moment is thus much better than diffusion early on, but it becomes accurate only where plain diffusion is becoming adequate too.

A more direct measure is the fraction of carriers beyond the telegraph front. As $t\to0$ these are the carriers with $|\mu|>1/\sqrt3$, a fraction $1-1/\sqrt3=42.3\%$. Solving the kinetic equation numerically gives 29.4\% at $t=\tau$, 7.7\% at $5\tau$ and 1.7\% at $10\tau$. The telegraph equation says zero each time.

\subsection*{Can the front be adjusted?}

Suppose you impose front speed $v$ and keep $D$. The telegraph equation with relaxation time $\tau'$ has front speed $\sqrt{D/\tau'}$, so you need $\tau'=D/v^2=\tau/3$. Equation \eqref{msd} with $\tau'$ in place of $\tau$ then starts as
\[
\langle x^2\rangle\simeq\frac{Dt^2}{\tau'}=v^2t^2,
\]
three times the true value. The current also relaxes three times too fast. The front has been moved by spoiling the moment that was right.

Keeping more Legendre polynomials in $\mu$ is a better route. In the P$_N$ approximation, orders above $N$ are dropped. Streaming multiplies $f$ by $\mu$, and
\[
(2l+1)\mu P_l=(l+1)P_{l+1}+lP_{l-1}.
\]
At a root $\mu_j$ of $P_{N+1}$ the dropped term vanishes by itself, so the values $P_0(\mu_j),\dots,P_N(\mu_j)$ satisfy the truncated relations with eigenvalue $\mu_j$. The signal speeds are therefore $v\mu_j$. For $N=1$, $P_2=(3\mu^2-1)/2$ gives $\mu_j=\pm1/\sqrt3$ again. The largest speed is $0.861v$ for P3, $0.960v$ for P7 and $0.989v$ for P15. Since the roots lie inside $|\mu|<1$, each finite order falls short of $v$.

\subsection*{A compact source is worse}

For a spherically symmetric packet, integrating the density $n_3(r)$ over a plane at distance $x$ from the centre gives
\[
n(x)=2\pi\int_{|x|}^{\infty}n_3(r)\,r\,dr
\quad\Longrightarrow\quad
n_3(r)=-\frac1{2\pi r}\,\frac{dn}{dx}\bigg|_{x=r}.
\]
The kinetic step of height $e^{-t/\tau}/(2vt)$ becomes a positive shell at $r=vt$. The telegraph spike becomes the derivative of a spike, which is negative on its inner side, where $n(x)$ rises with $x$. For a Gaussian source of standard deviation $0.1\ell$ at $t=\tau$, the telegraph density has its minimum at $r=0.46\ell$, just inside $ct=0.58\ell$. The minimum is $-1.14$ times the maximum, so the negative dip is deeper than the positive peak is high. The factor $1/r$ enlarges the inner side, while the drop of the interior density at the front adds a positive part, so the ratio of dip to peak depends on the source width and on the time. A density of tagged carriers cannot be negative, so here the equation fails in kind as well as in accuracy.

\subsection*{Your GaAs packet}

The model with fixed speed and no field suits this case for two reasons. At low temperature a small spin polarisation changes the occupation near the Fermi surface, where the speed is $v$. And a spin packet can be electrically neutral, so there is no electric field; a weaker exchange field remains and is estimated below. Pauli blocking does not spoil the linear equation: for elastic scattering between states 1 and 2, $f_1(1-f_2)-f_2(1-f_1)=f_1-f_2$.

Take rough typical inputs: electron density $N=10^{18}$~cm$^{-3}$, mobility $\mu_e=3000$~cm$^2$/Vs and mass $m=0.067\,m_e$. Then
\begin{align*}
v&=\hbar(3\pi^2N)^{1/3}/m=535~\text{nm/ps},&
\tau&=m\mu_e/e=0.114~\text{ps},\\
\ell&=v\tau=61~\text{nm},&
D&=v^2\tau/3=109~\text{cm}^2/\text{s}.
\end{align*}
The plane at 50~nm is less than one mean free path away. It is a marked plane, not an absorbing contact. The first arrivals are
\[
t_{\rm true}=\frac{50}{535}=0.0935~\text{ps},\qquad
t_{\rm tel}=\frac{50}{309}=0.162~\text{ps}=1.42\,\tau .
\]
Just before $t_{\rm tel}$ the telegraph equation has nothing beyond the plane, while the kinetic solution has 12.7\% of the packet there (half of the packet goes the other way). This counts carriers beyond the plane at that instant; including those that crossed and came back gives 13.4\%. Diffusion gives 20.0\%, which at that moment is closer to the kinetic value. Then the telegraph spike crosses all at once, carrying $\frac12e^{-1.418/2}\approx25\%$ of the packet. At $t_{\rm true}$ the ranking is reversed: diffusion has already put 13.4\% beyond a plane that no carrier has passed, and the telegraph equation correctly gives zero.

\subsection*{How far a real sample departs from this}

Real impurities scatter mainly forward, not isotropically. In the Born approximation with Thomas--Fermi screening, the total scattering rate is 3.04 times the transport rate $1/\tau$ fixed by the mobility. At $t_{\rm tel}$ the unscattered fraction drops from 24.2\% to 1.3\%, so the sharp step at $vt$ almost disappears. Yet at fixed $\tau$ the fraction past the plane is 13.2\% instead of 12.7\%. The P1 front stays at $v/\sqrt3$, because the scattering law enters \eqref{p1} through the transport time alone.

The thermal spread of speeds is 2.9\% (rms) at 20~K, small beside the 42\% shortfall of the telegraph front speed. At 300~K it is 29.5\%, and a single front speed is no longer a good description. Collisions also blur the Fermi surface: $\hbar/\tau=5.8$~meV, or 17.5~meV at the total scattering rate, against $E_F=54$~meV. Equivalently $k_F\ell=19$, or about 6 for the path between collisions, so the semiclassical picture holds only to corrections of order $1/(k_F\ell)$. Band nonparabolicity lowers $v$ by 5.7\%, which delays both fronts by about 6\% and leaves their ratio at $\sqrt3$. Electron--electron scattering, on the scale $(k_BT)^2/(\hbar E_F)$, is about 1\% of $1/\tau$. The exchange mean field of the Fermi sea matters more. A rough statically screened estimate gives the Landau parameter $F_0^a\approx-0.12$. Keeping only this term, the spin diffusivity falls by about 12\%, the P1 speed becomes $v\sqrt{(1+F_0^a)/3}\approx0.54v$, and the fraction past the plane at $t_{\rm tel}$ falls to about 11\%. With a rough spin-splitting constant of 20~eV\,\AA$^3$, the estimated spin relaxation time for isotropic scattering is 35~ps. Exponential decay at that rate would remove 0.5\% of the spin by $t_{\rm tel}$. This overestimates the loss, because the loss starts as $t^2$ and forward scattering at the same $\tau$ slows it further.

Two limits are more serious. The Fermi wavelength is 20~nm and the gap between the two fronts at $t_{\rm tel}$ is 37~nm, so a real packet cannot show edges as sharp as the semiclassical ones. Its finite initial width also lets some carriers pass the plane before $t_{\rm true}$. And if the packet carried net charge, the plasma frequency times $\tau$ would be 6.9, taking the static permittivity. The optical phonons of GaAs lie at a similar energy and split this into two coupled modes, both still well above $1/\tau$. The charge would therefore oscillate before it diffused, and none of these equations would apply without the self-consistent field. The numbers above describe an idealised thin packet released at one instant, not a particular measurement.

For your problem, use the kinetic equation, or a random walk that samples it, up to several $\tau$. The telegraph equation is safe for the mean-square width of an isotropically launched packet. For arrival times and tails it is not. The numerical output below lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
MODEL RESULTS
P1 front speed / v = 0.5774
P3 front speed / v = 0.8611
P7 front speed / v = 0.9603
P15 front speed / v = 0.9894
t/tau= 0.1: fraction beyond vt/sqrt3 = 40.7 %
t/tau= 0.5: fraction beyond vt/sqrt3 = 35.2 %
t/tau= 1.0: fraction beyond vt/sqrt3 = 29.4 %
t/tau= 2.0: fraction beyond vt/sqrt3 = 20.8 %
t/tau= 5.0: fraction beyond vt/sqrt3 = 7.7 %
t/tau=10.0: fraction beyond vt/sqrt3 = 1.7 %
Same fraction at t -> 0 = 42.3 %
t/tau=  0.1: <x^4> telegraph/kinetic = 0.560
t/tau=  1.0: <x^4> telegraph/kinetic = 0.604
t/tau= 10.0: <x^4> telegraph/kinetic = 0.855
t/tau=100.0: <x^4> telegraph/kinetic = 0.984
Front forced to v: <x^2> ratio at t=0.01 tau = 2.98
3D source width 0.1 l, t = 1.0 tau:
  telegraph min/max density = -1.144
  radius of telegraph minimum = 0.46 l
EXAMPLE: n-GaAs, rough typical inputs
Electron density = 1.0e+18 cm^-3
Mobility = 3000 cm2/Vs
Effective mass = 0.067 m_e
Relative permittivity = 12.9
Band gap = 1.52 eV
Temperature = 20 K
Fermi energy = 54.4 meV
Fermi speed v = 535 nm/ps
Telegraph front speed = 309 nm/ps
Scattering time tau = 0.1143 ps
Mean free path = 61.1 nm
Diffusivity = 109 cm2/s
Marked plane at 50 nm
True first arrival = 0.0935 ps
Telegraph first arrival = 0.1620 ps
Telegraph arrival / tau = 1.418
Past plane then, kinetic = 12.7 %
Past plane then, diffusion = 20.0 %
Past plane at true arrival, diffusion = 13.4 %
NEGLECTED EFFECTS
Speed spread (rms) at 20 K = 2.9 %
Speed spread (rms) at 300 K = 29.5 %
Speed loss by nonparabolicity = 5.7 %
Impurities: total/transport rate = 3.04
Impurities: past plane at telegraph arrival = 13.2 %
Unscattered then: isotropic = 24.2 %
Unscattered then: impurities = 1.3 %
Electron-electron rate x tau, scale = 0.009
Spin splitting constant (rough) = 20 eV A^3
Spin relaxation time, estimate = 35 ps
Spin lost by telegraph arrival = 0.5 %
Fermi wavelength = 20.3 nm
Gap between fronts then = 36.6 nm
Plasma frequency x tau if charged = 6.9
\end{verbatim}
